# Muonium Hyperfine Splitting and Muon Moment from Two Zeeman Lines: verification in Python

```python
# Muonium ground state in a magnetic field: H/h = D0 S.I + a S_z - b I_z.
# Result under test: the two muon-flip lines nu12, nu34 give
#   D0 = nu12 + nu34,  b = (a*D - 2*nu12*nu34)/(2*a + D),  D = nu34 - nu12,
# and the mass ratio found from b dominates the error of the predicted D0.
# a, b: electron and muon Zeeman frequencies; r = mu_muon/mu_proton;
# u = m_e/m_muon; nu_p = free-proton NMR frequency. Frequencies are in kHz.
# The lines are simulated; the line and field errors are chosen inputs.
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad

PC = sc.physical_constants
alpha, _, d_alpha = PC['fine-structure constant']
rydberg, _, d_rydberg = PC['Rydberg constant']
a_e = PC['electron mag. mom. anomaly'][0]
a_mu = PC['muon mag. mom. anomaly'][0]
mu_B = PC['Bohr magneton'][0]
bohr = PC['Bohr radius'][0]
p_over_B = PC['proton mag. mom. to Bohr magneton ratio'][0]
e_over_p = abs(PC['electron mag. mom. to Bohr magneton ratio'][0]) / p_over_B
r_true = abs(PC['muon mag. mom. to Bohr magneton ratio'][0]) / p_over_B
mass_ratio, _, d_mass_ratio = PC['muon-electron mass ratio']
u_true = r_true * p_over_B / (1 + a_mu)
assert abs(u_true * mass_ratio - 1) < 1e-8


def integral(f, lo, hi):
    return quad(f, lo, hi, epsabs=1e-13, epsrel=1e-12, limit=200)[0]


# Contact splitting: Biot-Savart field at the muon from the curl of the
# electron spin magnetization, against the closed formula.
radial_slope = integral(lambda s: 2 * np.exp(-2 * s), 0, 40)
angle_sin3 = integral(lambda t: np.sin(t)**3, 0, np.pi)


def splitting_biot_savart(u):
    density0 = 1 / (np.pi * (bohr * (1 + u))**3)
    field = sc.mu_0 / (4 * np.pi) * 2 * np.pi * angle_sin3 * radial_slope * density0
    moments = 4 * (1 + a_e) * (1 + a_mu) * mu_B**2 * u
    return moments * field / sc.h / 1e3


def splitting_formula(u):
    return (16 / 3 * alpha**2 * sc.c * rydberg * u / (1 + u)**3
            * (1 + a_e) * (1 + a_mu) / 1e3)


D0_true = splitting_formula(u_true)
assert abs(splitting_biot_savart(u_true) / D0_true - 1) < 5e-9
step = 1e-4
slope_fd = (np.log(splitting_biot_savart(u_true * (1 + step)))
            - np.log(splitting_biot_savart(u_true * (1 - step)))) / (2 * step)
mass_slope = (1 - 2 * u_true) / (1 + u_true)
assert abs(slope_fd - mass_slope) < 1e-6

# Kinetic momenta of a neutral pair at zero pseudomomentum: commutators.
x, y, z, q, B = sp.symbols('x y z q B', real=True)
F = sp.Function('F')(x, y, z)


def kinetic(sign, axis):
    coord, shift = ((x, q * B * y / 2), (y, -q * B * x / 2))[axis]
    return lambda f: -sign * sp.I * sp.diff(f, coord) + shift * f


def commutator(P, Q):
    return sp.simplify(sp.expand(P(Q(F)) - Q(P(F))))


assert sp.simplify(commutator(kinetic(1, 0), kinetic(1, 1)) - sp.I * q * B * F) == 0
assert sp.simplify(commutator(kinetic(-1, 0), kinetic(-1, 1)) + sp.I * q * B * F) == 0
assert commutator(kinetic(1, 0), kinetic(-1, 1)) == 0
assert commutator(kinetic(1, 1), kinetic(-1, 0)) == 0


# Bound moment factor from 1s expectation values (natural units, m_e = 1).
def bound_quadrature(m_self, m_other):
    m_red = m_self / (1 + m_self / m_other)
    radius = 1 / (alpha * m_red)
    p_squared = integral(lambda s: 4 * s**2 * np.exp(-2 * s), 0, 40) / radius**2
    transverse = (angle_sin3 / 2
                  * integral(lambda s: 4 * s * np.exp(-2 * s), 0, 40) / radius)
    return (1 - p_squared / (2 * m_self**2) + alpha * transverse / (4 * m_self)
            - alpha * transverse / (2 * m_other))


def bound_factor(u, static=1 / 3, recoil=1 / 2):
    return 1 - static * alpha**2 + recoil * alpha**2 * u


g_ratio = bound_factor(u_true)
assert abs(bound_quadrature(1, 1 / u_true) - g_ratio) < 3e-9
assert abs(bound_quadrature(1 / u_true, 1) - g_ratio) < 3e-9
gam = np.sqrt(1 - alpha**2)
small = alpha / (1 + gam)
dirac_norm = (1 + small**2) * integral(lambda t: t**(2*gam) * np.exp(-2*t), 0, 40)
dirac_g = (8 / 3 * small / alpha
           * integral(lambda t: t**(2*gam + 1) * np.exp(-2*t), 0, 40) / dirac_norm)
assert abs(dirac_g / 2 - bound_quadrature(1, 1e12)) < 1e-9

# Four-level diagonalization with explicit spin matrices.
sx = np.array([[0, 1], [1, 0]]) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([0.5, -0.5])
one = np.eye(2)
spin_dot = sum(np.kron(s, s) for s in (sx, sy, sz))


def proton_frequency(field):
    return 2 * p_over_B * mu_B * field / sc.h / 1e3


def levels(field):
    nu_p = proton_frequency(field)
    a, b = g_ratio * e_over_p * nu_p, g_ratio * r_true * nu_p
    H = D0_true * spin_dot + a * np.kron(sz, one) - b * np.kron(one, sz)
    return np.linalg.eigvalsh(H)[::-1]


def extract(nu12, nu34, nu_p, static=1 / 3, recoil=1 / 2):
    u = 0.0
    for _ in range(5):
        g = bound_factor(u, static, recoil)
        a = g * e_over_p * nu_p
        D = nu34 - nu12
        b = (a * D - 2 * nu12 * nu34) / (2 * a + D)
        r = b / (g * nu_p)
        u = r * p_over_B / (1 + a_mu)
    return nu12 + nu34, r, u, a, b


for field in (0.5, 1.7, 3.0):
    E = levels(field)
    nu_p = proton_frequency(field)
    b = g_ratio * r_true * nu_p
    X = (g_ratio * e_over_p * nu_p + b) / D0_true
    root = np.sqrt(1 + X**2)
    assert abs(E[0] - E[1] - (-b + D0_true / 2 * (1 + X - root))) < 1e-5
    assert abs(E[2] - E[3] - (b + D0_true / 2 * (1 - X + root))) < 1e-5
    got = extract(E[0] - E[1], E[2] - E[3], nu_p)
    assert abs(got[0] - D0_true) < 1e-5 and abs(got[1] / r_true - 1) < 1e-10

# Worked example: simulated lines at 1.7 T, rounded to 1 Hz.
B0 = 1.7
E = levels(B0)
nu12, nu34 = round(E[0] - E[1], 3), round(E[2] - E[3], 3)
nu_p = round(proton_frequency(B0), 5)
D0, r, u, a, b = extract(nu12, nu34, nu_p)
assert abs(D0 - D0_true) < 0.0011 and abs(r / r_true - 1) < 5e-9
D, X = nu34 - nu12, (a + b) / D0

# Error propagation: analytic slopes against finite differences.
line_error, field_error = 0.040, 1e-8
T = 2 * a + D
slope12 = (b - a - 2 * nu34) / T
slope34 = (a - b - 2 * nu12) / T
slope_p = a * (D - 2 * b) / (b * T) - 1
data = np.array([nu12, nu34, nu_p])
for k, expected in enumerate((slope12 / b, slope34 / b, slope_p / nu_p)):
    shift = np.zeros(3)
    shift[k] = 1.0 if k < 2 else 1e-5 * nu_p
    numeric = (np.log(extract(*(data + shift))[1])
               - np.log(extract(*(data - shift))[1])) / (2 * shift[k])
    assert abs(numeric / expected - 1) < 1e-5
b_error = line_error * np.hypot(slope12, slope34)
r_error = np.hypot(b_error / b, slope_p * field_error)
mass_error = D0 * mass_slope * r_error

# Monte Carlo through extraction and prediction.
rng = np.random.default_rng(7)
N = 200000
sample = extract(nu12 + line_error * rng.standard_normal(N),
                 nu34 + line_error * rng.standard_normal(N),
                 nu_p * (1 + field_error * rng.standard_normal(N)))
mc_r_error = np.std(sample[1]) / r
mc_mass_error = np.std(splitting_formula(sample[2]))
assert abs(mc_r_error / r_error - 1) < 0.01
assert abs(mc_mass_error / mass_error - 1) < 0.01

# Error budget; the QED entry is a power-counting allowance, not a bound.
alpha_error = 2 * D0 * d_alpha / alpha
rydberg_error = D0 * d_rydberg / rydberg
qed_allowance = D0 * alpha**3 * u * np.log(alpha**-2)
total = np.sqrt(mass_error**2 + alpha_error**2 + rydberg_error**2 + qed_allowance**2)
share = (mass_error / total)**2
assert share > 0.9 and 0.4 < mass_error < 0.6

no_binding = extract(nu12, nu34, nu_p, 0, 0)[1] / r - 1
no_recoil = extract(nu12, nu34, nu_p, 1 / 3, 0)[1] / r - 1
anomaly_effect = alpha**2 * a_e * (slope_p + 1)

print(f"field                                  {B0:.1f} T")
print(f"proton frequency nu_p                  {nu_p:.5f} kHz")
print(f"|mu_e/mu_p|                            {e_over_p:.7f}")
print(f"mu_p/mu_B                              {p_over_B:.10e}")
print(f"muon anomaly a_mu                      {a_mu:.9f}")
print(f"electron anomaly a_e                   {a_e:.9f}")
print(f"fine-structure constant                {alpha:.10f}")
print(f"simulated input splitting              {D0_true:.3f} kHz")
print(f"simulated input mu_mu/mu_p             {r_true:.8f}")
for n, energy in enumerate(E, 1):
    print(f"level {n} energy/h                       {energy:.3f} kHz")
print(f"line nu12                              {nu12:.3f} kHz")
print(f"line nu34                              {nu34:.3f} kHz")
print(f"difference D                           {D:.3f} kHz")
print(f"bound/free moment factor minus 1       {(bound_factor(u)-1)*1e6:.4f} ppm")
print(f"recoil part of that factor             {alpha**2*u/2*1e9:.1f} ppb")
print(f"electron Zeeman frequency a            {a:.3f} kHz")
print(f"muon Zeeman frequency b                {b:.3f} kHz")
print(f"field parameter x                      {X:.5f}")
print(f"extracted splitting                    {D0:.3f} kHz")
print(f"extracted splitting                    {D0/1e3:.6f} MHz")
print(f"extracted mu_mu/mu_p                   {r:.8f}")
print(f"extracted m_mu/m_e                     {1/u:.6f}")
print(f"chosen error per line                  {line_error*1e3:.0f} Hz")
print(f"chosen relative error of nu_p          {field_error*1e9:.0f} ppb")
print(f"slope db/dnu12                         {slope12:.5f}")
print(f"slope db/dnu34                         {slope34:.5f}")
print(f"slope dln(r)/dln(nu_p)                 {slope_p:.5f}")
print(f"error of extracted splitting           {line_error*np.sqrt(2)*1e3:.1f} Hz")
print(f"error of b from lines                  {b_error*1e3:.1f} Hz")
print(f"relative error of moment ratio         {r_error*1e9:.1f} ppb")
print(f"absolute error of moment ratio         {r*r_error:.2e}")
print(f"absolute error of m_mu/m_e             {r_error/u:.2e}")
print(f"Monte Carlo error of moment ratio      {mc_r_error*1e9:.1f} ppb")
print(f"amplification splitting/b              {D0/b:.3f}")
print(f"slope dln(splitting)/dln(u)            {mass_slope:.6f}")
print(f"QED change of slope, order             {alpha*u*np.log(1/u):.1e}")
print(f"prediction error: mass ratio           {mass_error:.3f} kHz")
print(f"prediction error: Monte Carlo          {mc_mass_error:.3f} kHz")
print(f"prediction error: alpha                {alpha_error:.5f} kHz")
print(f"prediction error: Rydberg              {rydberg_error:.1e} kHz")
print(f"prediction allowance: higher QED       {qed_allowance:.3f} kHz")
print(f"prediction error: total                {total:.3f} kHz")
print(f"mass-ratio share of variance           {share*100:.1f} percent")
print(f"shift of r if binding ignored          {no_binding*1e6:.3f} ppm")
print(f"shift of r if recoil part ignored      {no_recoil*1e9:.1f} ppb")
print(f"omitted anomaly-binding effect, order  {anomaly_effect*1e9:.0f} ppb")
print(f"adjusted mass ratio: relative error    {d_mass_ratio/mass_ratio*1e9:.1f} ppb")
print(f"adjusted mass ratio: splitting error   "
      f"{D0*mass_slope*d_mass_ratio/mass_ratio:.3f} kHz")
print("success")
```

Running it gives:

```
field                                  1.7 T
proton frequency nu_p                  72381.71338 kHz
|mu_e/mu_p|                            658.2106879
mu_p/mu_B                              1.5210322023e-03
muon anomaly a_mu                      0.001165921
electron anomaly a_e                   0.001159652
fine-structure constant                0.0072973526
simulated input splitting              4464202.742 kHz
simulated input mu_mu/mu_p             3.18334515
level 1 energy/h                       24821633.636 kHz
level 2 energy/h                       22923793.881 kHz
level 3 energy/h                       -22589532.265 kHz
level 4 energy/h                       -25155895.252 kHz
line nu12                              1897839.755 kHz
line nu34                              2566362.987 kHz
difference D                           668523.232 kHz
bound/free moment factor minus 1       -17.6217 ppm
recoil part of that factor             128.8 ppb
electron Zeeman frequency a            47641577.815 kHz
muon Zeeman frequency b                230411.916 kHz
field parameter x                      10.72353
extracted splitting                    4464202.742 kHz
extracted splitting                    4464.202742 MHz
extracted mu_mu/mu_p                   3.18334515
extracted m_mu/m_e                     206.768282
chosen error per line                  40 Hz
chosen relative error of nu_p          10 ppb
slope db/dnu12                         -0.54761
slope db/dnu34                         0.45456
slope dln(r)/dln(nu_p)                 -0.55243
error of extracted splitting           56.6 Hz
error of b from lines                  28.5 Hz
relative error of moment ratio         123.7 ppb
absolute error of moment ratio         3.94e-07
absolute error of m_mu/m_e             2.56e-05
Monte Carlo error of moment ratio      123.6 ppb
amplification splitting/b              19.375
slope dln(splitting)/dln(u)            0.985561
QED change of slope, order             1.9e-04
prediction error: mass ratio           0.544 kHz
prediction error: Monte Carlo          0.544 kHz
prediction error: alpha                0.00135 kHz
prediction error: Rydberg              4.9e-06 kHz
prediction allowance: higher QED       0.083 kHz
prediction error: total                0.550 kHz
mass-ratio share of variance           97.7 percent
shift of r if binding ignored          -9.735 ppm
shift of r if recoil part ignored      71.1 ppb
omitted anomaly-binding effect, order  28 ppb
adjusted mass ratio: relative error    22.2 ppb
adjusted mass ratio: splitting error   0.098 kHz
success
```
